# Why a step-edge barrier evens terraces in growth and bunches steps in sublimation: verification in Python

```python
"""
Result under test: on a train of straight steps, a barrier at descending
edges damps terrace-width differences in net growth and amplifies them in
net sublimation:
    Re(omega) = -(1 - cos q) * B,  sign B = sign(net rate * (d_desc - d_asc)).
This holds in the quasi-static limit of low adatom coverage Omega*c_eq. At
the example's coverage of 0.1, step motion combined with slow attachment at
either edge adds a larger term for short waves. It damps them in growth and
amplifies them in sublimation, even for equal or reversed kinetic lengths.

Symbols: the surface descends towards +x; terrace n lies in front of step n.
d_asc, d_desc : D/k at the ascending (x=0) and descending (x=width) edges
xs            : desorption length sqrt(D*tau)
delta         : (F*tau - c_eq)/c_eq; -1 without incident flux, +1 at twice
                the equilibrium flux
Edge fluxes are in units D*c_eq, positive into the step.
mobility      : Omega*D*c_eq, which converts such a flux to a step velocity
q             : phase advance of the perturbation from step to step
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp


def edge_fluxes(width, xs, d_asc, d_desc, delta):
    """Derived closed form for the two edge fluxes of one terrace."""
    lam, a, b = width / xs, d_asc / xs, d_desc / xs
    sh, ch = np.sinh(lam), np.cosh(lam)
    chm1 = 2 * np.sinh(lam / 2)**2
    den = (1 + a * b) * sh + (a + b) * ch
    return (delta / xs * (b * sh + chm1) / den,
            delta / xs * (a * sh + chm1) / den)


def bias_slope(width, xs, d_asc, d_desc, delta):
    """Derived width derivative of (ascending - descending) flux."""
    lam, a, b = width / xs, d_asc / xs, d_desc / xs
    den = (1 + a * b) * np.sinh(lam) + (a + b) * np.cosh(lam)
    return delta / xs**2 * (b * b - a * a) / den**2


# Chebyshev collocation on [-1, 1], nodes in descending order
NODES = 18
idx = np.arange(NODES + 1)
nodes = np.cos(np.pi * idx / NODES)
weight = np.where((idx == 0) | (idx == NODES), 2.0, 1.0) * (-1.0)**idx
gap = nodes[:, None] - nodes[None, :] + np.eye(NODES + 1)
DIFF = np.outer(weight, 1 / weight) / gap
DIFF -= np.diag(DIFF.sum(axis=1))
DIFF2 = DIFF @ DIFF


def solve_terrace(width, xs, d_asc, d_desc, delta,
                  shift_asc=0.0, shift_desc=0.0, drift=0.0):
    """Numerical terrace problem for u = c/c_eq - 1.
    shift_* : relative change of equilibrium density at each step
    drift   : force/(kT) towards +x.  Returns both fluxes and max(u)."""
    d1 = DIFF * 2 / width
    eye = np.eye(NODES + 1)
    mat = (4 * DIFF2 - width**2 * drift * d1
           - (width / xs)**2 * eye)
    rhs = np.full(NODES + 1, -delta * (width / xs)**2)
    # last node is x=0, first node is x=width
    mat[-1] = eye[-1] * (1 + d_asc * drift) - d_asc * d1[-1]
    rhs[-1] = shift_asc - d_asc * drift
    mat[0] = eye[0] * (1 - d_desc * drift) + d_desc * d1[0]
    rhs[0] = shift_desc + d_desc * drift
    u = np.linalg.solve(mat, rhs)
    slope = d1 @ u
    flux_asc = slope[-1] - drift * (1 + u[-1])
    flux_desc = -slope[0] + drift * (1 + u[0])
    return flux_asc, flux_desc, u.max()


# Test: closed-form fluxes and bias slope against the numerical terrace
for case in [(1.0, 0.6, 0.0, 0.8), (1.0, 3.0, 0.2, 1.5),
             (2.0, 1.0, 0.7, 0.7), (0.5, 2.0, 1.0, 0.1)]:
    for delta in (-1.0, 1.0):
        num = solve_terrace(*case, delta)
        assert np.allclose(num[:2], edge_fluxes(*case, delta),
                           rtol=1e-7, atol=1e-10)
        step = 1e-3
        hi = solve_terrace(case[0] + step, *case[1:], delta)
        lo = solve_terrace(case[0] - step, *case[1:], delta)
        slope = ((hi[0] - hi[1]) - (lo[0] - lo[1])) / (2 * step)
        assert abs(slope - bias_slope(*case, delta)) < 1e-5
        if case[2] != case[3]:
            assert np.sign(slope) == np.sign(delta * (case[3] - case[2]))

# Test: kinetic length from a hopping master equation with detailed balance.
# Unit hop rate and lattice spacing; the last hop is slowed by exp(-2).
sites, slow, desorb = 60, np.exp(-2.0), 1e-6
hop = np.diag(np.full(sites, -2.0 - desorb))
hop += np.diag(np.ones(sites - 1), 1) + np.diag(np.ones(sites - 1), -1)
hop[-1, -1] = -1.0 - slow - desorb
excess = np.linalg.solve(hop, np.full(sites, desorb))
# each step site exchanges with the vapour; half belongs to each terrace
lattice_flux = np.array([excess[0], slow * excess[-1]]) - desorb / 2
theory_flux = edge_fluxes(sites + 1, desorb**-0.5, 0.0,
                          np.exp(2.0) - 1, -1.0)
# remaining difference is the lattice correction of order spacing/width
assert np.allclose(lattice_flux, theory_flux, rtol=5e-3)

# Worked example: rough parameters in the regime of vicinal Si(111)
temperature = 1500.0                       # K
kT = const.k * temperature / const.e       # eV
cell = 0.543                               # nm, rough cubic lattice constant
hop_length = cell / np.sqrt(2)             # nm
layer_height = cell / np.sqrt(3)           # nm, one bilayer
area = np.sqrt(3) / 8 * cell**2            # nm^2 per atom of a bilayer
width, xs = 200.0, 1.0e4                   # nm
rate = 1.0                                 # bilayers/s lost without flux
barrier = 0.3                              # eV
repulsion = 0.04                           # eV nm, energy/length = G/l^2
stiffness = 0.3                            # eV/nm
coverage = 0.1                             # Omega*c_eq, for the moving-step rate only
field, charge = 5.0, 0.1                   # V/cm, effective charge number
mobility = rate * xs**2                    # nm^2/s


def kinetic_length(energy):
    return hop_length * np.expm1(energy / kT)


def repulsion_rate(d_desc):
    return (24 * mobility * repulsion * area
            / (kT * (width + d_desc) * width**4))


d_es = kinetic_length(barrier)
bias = mobility * bias_slope(width, xs, 0.0, d_es, 1.0)
damping = repulsion_rate(d_es)
assert abs(bias / (rate * (d_es / (width + d_es))**2) - 1) < 5e-3


def mode_rate(q, delta, d_desc=d_es):
    s = 1 - np.cos(q)
    drive = mobility * bias_slope(width, xs, 0.0, d_desc, delta)
    return -s * drive - s * s * repulsion_rate(d_desc)


def ring_response(widths, delta):
    """Width rates of a ring, with terraces solved numerically."""
    behind = np.roll(widths, 1)
    shift = 2 * repulsion * area / kT * (widths**-3 - behind**-3)
    ahead = np.roll(shift, -1)
    flux = np.array([solve_terrace(w, xs, 0.0, d_es, delta, s0, s1)[:2]
                     for w, s0, s1 in zip(widths, shift, ahead)])
    speed = mobility * (flux[:, 0] + np.roll(flux[:, 1], 1))
    return np.roll(speed, -1) - speed


# Test: mode rates, including repulsion, from finite differences
ring, nudge = 8, 0.2
bump = np.zeros(ring)
bump[0] = nudge
for delta in (-1.0, 1.0):
    column = (ring_response(width + bump, delta)
              - ring_response(width - bump, delta)) / (2 * nudge)
    for m in (1, 2, 4):
        q = 2 * np.pi * m / ring
        omega = np.sum(column * np.exp(-1j * q * np.arange(ring)))
        assert abs(omega.real - mode_rate(q, delta)) < 0.01 * bias

# Fastest bunching mode for three barrier heights
phases = np.linspace(1e-3, np.pi, 20001)
bunching = {}
for energy in (0.2, 0.3, 0.4):
    values = mode_rate(phases, -1.0, kinetic_length(energy))
    best = np.argmax(values)
    assert values[best] > 0
    bunching[energy] = (values[best], 2 * np.pi / phases[best])
assert np.all(mode_rate(phases, 1.0) < 0)

# One terrace 10 percent too wide, without repulsion
wide = 1.1 * width
speeds = {}
for label, delta in (("growth", 1.0), ("sublimation", -1.0)):
    wide_flux = edge_fluxes(wide, xs, 0.0, d_es, delta)
    norm_flux = edge_fluxes(width, xs, 0.0, d_es, delta)
    rear = mobility * (wide_flux[0] + norm_flux[1])
    front = mobility * (norm_flux[0] + wide_flux[1])
    speeds[label] = (rear, front, front - rear)
assert speeds["growth"][2] < 0 < speeds["sublimation"][2]

# Electromigration under direct-current heating
drift = charge * field * 1e-7 / kT         # 1/nm
drift_slope = -2 * drift * d_es / (width + d_es)**2
pair = [solve_terrace(width + h, xs, 0.0, d_es, 0.0, drift=drift)
        for h in (0.5, -0.5)]
numeric = (pair[0][0] - pair[0][1]) - (pair[1][0] - pair[1][1])
assert abs(numeric / drift_slope - 1) < 0.02
drift_ratio = abs(drift_slope) * mobility / bias


def moving_step_mode(peclet, q):
    """Mode rate (units D/width^2) without the quasi-static assumption,
    for ideal edges: steps move through a time-dependent adatom field.
    With the example's barrier the effect of step motion is far larger and
    exceeds the quasi-static barrier bias; it is not computed here."""
    s0 = peclet / -np.expm1(-peclet) - 1
    s1 = peclet / np.expm1(peclet) - 1
    c0, c1 = -peclet * (1 + s0), -peclet * (1 + s1)
    omega = 1j * peclet * np.sin(q)
    for _ in range(30):
        root = np.sqrt(peclet**2 / 4 + omega + 0j)
        m = np.array([-peclet / 2 + root, -peclet / 2 - root])
        amp = np.linalg.solve(np.array([np.ones(2), np.exp(m)]),
                              np.array([-s0, -s1 * np.exp(1j * q)]))
        omega = (c0 + m @ amp
                 - c1 - np.exp(-1j * q) * ((m * np.exp(m)) @ amp))
    return omega


diffusivity = mobility / coverage          # nm^2/s
peclet = rate * width**2 / diffusivity
moving = {}
for label, sign in (("growth", 1), ("sublimation", -1)):
    omega = moving_step_mode(sign * peclet, np.pi / 2)
    assert abs(omega.imag / (sign * peclet) - 1) < 1e-3
    moving[label] = omega.real * rate / peclet
    assert abs(moving[label]) < 0.2 * bias

# Meandering in growth: all steps displaced together as cos(k*y)
capillary = area * stiffness / kT          # nm
flux0, flux1 = edge_fluxes(width, xs, 0.0, d_es, 1.0)
edge_excess = flux1 * d_es                 # u at the descending edge
curve = mobility * width * capillary
push = mobility * edge_excess - curve / xs**2
assert push > 0
k_fast = np.sqrt(push / (2 * curve))
meander_rate = push**2 / (4 * curve)
for k in (0.7 * k_fast, k_fast):
    kap = np.sqrt(k**2 + xs**-2)
    ch, sh = np.cosh(kap * width), np.sinh(kap * width)
    bend0, bend1 = -xs**-2, (edge_excess - 1) / xs**2
    first = capillary * k**2 - flux0
    target = capillary * k**2 + flux1 - d_es * bend1
    second = ((target - first * (ch + d_es * kap * sh))
              / (sh + d_es * kap * ch))
    slope0 = kap * second
    slope1 = kap * (first * sh + second * ch)
    exact = mobility * (bend0 + slope0 - bend1 - slope1)
    assert abs(exact - (push * k**2 - curve * k**4)) < 0.03 * meander_rate

supersaturation = solve_terrace(width, xs, 0.0, d_es, 1.0)[2]

# Nonlinear model trains: mean width 1, net rate +1 or -1 layer per time
start = 1 + 0.1 * np.random.default_rng(4).uniform(-1, 1, 20)
start /= start.mean()


def run_train(d_asc, d_desc, delta, end=200.0):
    length = 100.0

    def rates(_, w):
        fa, fd = edge_fluxes(w, length, d_asc, d_desc, delta)
        v = length**2 * (fa + np.roll(fd, 1))
        return np.roll(v, -1) - v

    def closing(_, w):
        return w.min() - 0.05
    closing.terminal = True
    sol = solve_ivp(rates, (0, end), start, events=closing,
                    rtol=1e-8, atol=1e-10)
    assert sol.success
    return sol.t[-1], sol.y[:, -1].std(), sol.status == 1


grown = run_train(0.0, 1.0, 1.0)
sublimed = run_train(0.0, 1.0, -1.0)
neutral = run_train(1.0, 1.0, 1.0)
reverse_growth = run_train(1.0, 0.0, 1.0)
reverse_sublimation = run_train(1.0, 0.0, -1.0)
assert grown[1] < 0.3 * start.std() and not grown[2]
assert sublimed[2] and sublimed[1] > 3 * start.std()
assert abs(neutral[1] / start.std() - 1) < 0.01
assert reverse_growth[2]
assert reverse_sublimation[1] < 0.3 * start.std()

print("EXAMPLE INPUTS (rough, Si(111) regime)")
print(f"temperature {temperature:.0f} K, kT {kT:.4f} eV")
print(f"cubic lattice constant {cell:.3f} nm")
print(f"hop length {hop_length:.3f} nm, bilayer {layer_height:.3f} nm")
print(f"area per atom {area:.4f} nm^2")
miscut = np.degrees(np.arctan(layer_height / width))
print(f"terrace width {width:.0f} nm, miscut {miscut:.3f} degree")
print(f"desorption length {xs / 1000:.0f} um")
print(f"sublimation rate {rate:.1f} bilayer/s")
print(f"step repulsion G {repulsion:.2f} eV nm")
print(f"step stiffness {stiffness:.2f} eV/nm")
print(f"adatom coverage Omega*c_eq {coverage:.2f}")
print("BARRIER AND STEP VELOCITIES")
print(f"barrier {barrier:.1f} eV: kinetic length {d_es:.3f} nm")
share = flux0 / (flux0 + flux1)
print(f"share through ascending edge {100 * share:.2f} percent")
print(f"one terrace widened to {wide:.0f} nm, no repulsion, low coverage:")
for label, (rear, front, change) in speeds.items():
    print(f"{label}: rear step {rear:.4f} nm/s")
    print(f"{label}: front step {front:.4f} nm/s")
    print(f"{label}: width change {change:.3e} nm/s")
print("MODE RATES (quasi-static, limit of low adatom coverage)")
print(f"bias |B| {bias:.3e} 1/s")
print(f"repulsion K {damping:.3e} 1/s, |B|/K {bias / damping:.3f}")
for q, name in ((np.pi / 2, "4 steps"), (np.pi, "2 steps")):
    print(f"wavelength {name}: growth {mode_rate(q, 1.0):.3e} 1/s")
    print(f"wavelength {name}: sublimation {mode_rate(q, -1.0):.3e} 1/s")
for energy, (value, period) in bunching.items():
    print(f"barrier {energy:.1f} eV: fastest bunching {value:.3e} 1/s")
    print(f"  period {period:.2f} steps, e-fold {1 / value / 3600:.2f} h")
loss = rate * layer_height / bunching[barrier][0] / 1000
print(f"material lost per e-fold at {barrier:.1f} eV: {loss:.2f} um")
print("NEGLECTED EFFECTS (low coverage except moving-step rates)")
print(f"DC field {field:.0f} V/cm, effective charge {charge:.1f} e")
print(f"electromigration bias / barrier bias {drift_ratio:.1f}")
print(f"step Peclet number {peclet:.2e}")
for label, value in moving.items():
    print(f"moving-step rate, no barrier, 4 steps, {label} {value:.2e} 1/s")
print(f"largest growth supersaturation {supersaturation:.2e}")
print(f"meander wavelength {2 * np.pi / k_fast / 1000:.1f} um")
print(f"meander rate in growth {meander_rate:.2e} 1/s")
print("NONLINEAR MODEL (low coverage, 20 steps, mean width 1, d_desc 1)")
print(f"initial width spread {start.std():.4f}")
print(f"growth: spread {grown[1]:.5f} after {grown[0]:.0f} layers")
print(f"sublimation: spread {sublimed[1]:.3f}")
print(f"  a terrace falls to 0.05 after {sublimed[0]:.1f} layers")
print(f"equal kinetic lengths: spread {neutral[1]:.4f}")
print(f"reversed barrier, growth: spread {reverse_growth[1]:.3f}")
print(f"reversed, sublimation: spread {reverse_sublimation[1]:.5f}")
print("success")
```

It prints:

```
EXAMPLE INPUTS (rough, Si(111) regime)
temperature 1500 K, kT 0.1293 eV
cubic lattice constant 0.543 nm
hop length 0.384 nm, bilayer 0.314 nm
area per atom 0.0638 nm^2
terrace width 200 nm, miscut 0.090 degree
desorption length 10 um
sublimation rate 1.0 bilayer/s
step repulsion G 0.04 eV nm
step stiffness 0.30 eV/nm
adatom coverage Omega*c_eq 0.10
BARRIER AND STEP VELOCITIES
barrier 0.3 eV: kinetic length 3.527 nm
share through ascending edge 50.87 percent
one terrace widened to 220 nm, no repulsion, low coverage:
growth: rear step 209.9946 nm/s
growth: front step 209.9891 nm/s
growth: width change -5.467e-03 nm/s
sublimation: rear step -209.9946 nm/s
sublimation: front step -209.9891 nm/s
sublimation: width change 5.467e-03 nm/s
MODE RATES (quasi-static, limit of low adatom coverage)
bias |B| 3.002e-04 1/s
repulsion K 1.456e-04 1/s, |B|/K 2.062
wavelength 4 steps: growth -4.458e-04 1/s
wavelength 4 steps: sublimation 1.546e-04 1/s
wavelength 2 steps: growth -1.183e-03 1/s
wavelength 2 steps: sublimation 1.804e-05 1/s
barrier 0.2 eV: fastest bunching 4.198e-06 1/s
  period 10.65 steps, e-fold 66.17 h
barrier 0.3 eV: fastest bunching 1.548e-04 1/s
  period 3.92 steps, e-fold 1.80 h
barrier 0.4 eV: fastest bunching 2.455e-03 1/s
  period 2.00 steps, e-fold 0.11 h
material lost per e-fold at 0.3 eV: 2.03 um
NEGLECTED EFFECTS (low coverage except moving-step rates)
DC field 5 V/cm, effective charge 0.1 e
electromigration bias / barrier bias 21.9
step Peclet number 4.00e-05
moving-step rate, no barrier, 4 steps, growth -6.67e-06 1/s
moving-step rate, no barrier, 4 steps, sublimation -6.67e-06 1/s
largest growth supersaturation 5.17e-05
meander wavelength 27.2 um
meander rate in growth 8.47e-06 1/s
NONLINEAR MODEL (low coverage, 20 steps, mean width 1, d_desc 1)
initial width spread 0.0563
growth: spread 0.00116 after 200 layers
sublimation: spread 0.507
  a terrace falls to 0.05 after 5.0 layers
equal kinetic lengths: spread 0.0563
reversed barrier, growth: spread 0.643
reversed, sublimation: spread 0.00116
success
```
